# Return mapping and closed thermal loops in a kinematically hardening film: test program

```python
# Result under test: for an equi-biaxially strained film with linear kinematic
# hardening, the scalar return map follows from von Mises plasticity, and
# repeated temperature cycles give a closed stress-temperature loop from the
# end of the first cycle onward.
# Symbols: M biaxial modulus, C uniaxial plastic modulus, H = 2C biaxial one,
# sy yield stress, eps_p in-plane plastic strain, back = H*eps_p backstress,
# dalpha expansion mismatch film minus substrate, T_ref stress-free temperature.
# SI units inside; stresses are printed in MPa.
import numpy as np
from scipy.optimize import brentq
from scipy.constants import k as k_B, e as q_e

E, nu, C, sy = 120e9, 1/3, 10e9, 150e6
M, H = E/(1 - nu), 2*C
alpha_film, alpha_si = 17e-6, 3e-6
dalpha = alpha_film - alpha_si
T_ref, T_min, T_max = 500.0, 220.0, 420.0
MPa = 1e6


def return_map(strain, eps_p, back, M=M, H=H, sy=sy):
    trial = M*(strain - eps_p)
    xi = trial - back
    excess = abs(xi) - sy
    if excess <= 0:
        return trial, eps_p, back
    dp = np.sign(xi)*excess/(M + H)
    return trial - M*dp, eps_p + dp, back + H*dp


def run(turns, n=400, M=M, dalpha=dalpha, T_ref=T_ref, start=0.0,
        sy_of_T=lambda T: sy):
    """Follow straight ramps between turning temperatures, n steps each."""
    temps = [turns[0]]
    for a, b in zip(turns[:-1], turns[1:]):
        temps.extend(np.linspace(a, b, n + 1)[1:])
    eps_p, back, rows = start, H*start, []
    for T in temps:
        s, eps_p, back = return_map(dalpha*(T_ref - T), eps_p, back,
                                    M=M, sy=sy_of_T(T))
        rows.append((T, s, eps_p, back))
    return np.array(rows).T


n = 400
turns = [T_ref, T_min, T_max, T_min, T_max, T_min]
T, sig, pl, back = run(turns, n)

# Independent road 1: three-dimensional radial return with zero normal stress.
G, K = E/(2*(1 + nu)), E/(3*(1 - 2*nu))


def radial_return(exx, ezz, ep, X):
    el = np.array([exx, exx, ezz]) - ep
    s = 2*G*(el - el.mean())
    pressure_part = K*el.sum()
    xi = s - X
    size = np.sqrt(xi @ xi)
    f = size - np.sqrt(2/3)*sy
    if f > 0:
        flow = f/(2*G + 2*C/3)*xi/size
        s, ep, X = s - 2*G*flow, ep + flow, X + 2*C/3*flow
    return s + pressure_part, ep, X


T3, s3, p3, b3 = run(turns, 25)
ep, X, diff_3d = np.zeros(3), np.zeros(3), 0.0
for Ti, si, pi in zip(T3, s3, p3):
    exx = dalpha*(T_ref - Ti)
    ezz = brentq(lambda z: radial_return(exx, z, ep, X)[0][2],
                 -0.05, 0.05, xtol=1e-16)
    stress, ep, X = radial_return(exx, ezz, ep, X)
    diff_3d = max(diff_3d, abs(stress[0] - si))
    assert abs(ep[0] - pi) < 1e-10 and abs(ep[2] + 2*pi) < 1e-10
assert diff_3d < 1.0   # Pa, against stresses near 1e8 Pa

# The return map is a clamp; a whole path is a clamp and is idempotent,
# also when modulus and yield stress vary with temperature.
rng = np.random.default_rng(3)
starts = np.linspace(-0.02, 0.02, 41)
for p0 in starts:
    strain = rng.uniform(-0.01, 0.01)
    got = return_map(strain, p0, H*p0)[1]
    want = np.clip(p0, (M*strain - sy)/(M + H), (M*strain + sy)/(M + H))
    assert abs(got - want) < 1e-14


def sy_soft(T):
    return sy*(1 - 5e-4*(T - 300))


def path_map(p0, path):
    p = p0
    for Ti in path:
        p = return_map(dalpha*(T_ref - Ti), p, H*p,
                       M=M*(1 - 3e-4*(Ti - 300)), sy=sy_soft(Ti))[1]
    return p


for width in (200, 60):
    path = T_min + width*rng.random(30)
    low, high = path_map(-1.0, path), path_map(1.0, path)
    if width == 60:
        assert high - low > 1e-4   # memory of the start survives here
    for p0 in starts:
        once = path_map(p0, path)
        assert abs(once - np.clip(p0, low, high)) < 1e-13
        assert abs(path_map(once, path) - once) < 1e-13

# Closure of the full loop, and loss of memory of the initial plastic strain.
loop1, loop2 = slice(n, 3*n + 1), slice(3*n, 5*n + 1)
gap = np.max(np.abs(sig[loop1] - sig[loop2]))
assert gap < 1.0
for p0 in (-0.004, 0.006):
    other = run(turns, n, start=p0)[1]
    assert np.max(np.abs(other[loop2] - sig[loop2])) < 1.0
# One step per monotone leg gives the same turning points as many steps.
assert np.max(np.abs(run(turns, 1)[1] - sig[::n])) < 1.0

# Loop geometry against the simulated path.
swing = M*dalpha*(T_max - T_min)
range_p = pl[n] - pl[2*n]
assert np.isclose(range_p, (swing - 2*sy)/(M + H), rtol=1e-9)
span = 2*sy/(M*dalpha)
dT = (T_max - T_min)/n
heat_yield = T[n + np.argmax(np.abs(pl[n:2*n + 1] - pl[n]) > 1e-12)]
cool_yield = T[2*n + np.argmax(np.abs(pl[2*n:3*n + 1] - pl[2*n]) > 1e-12)]
assert abs(heat_yield - (T_min + span)) <= 1.01*dT
assert abs(cool_yield - (T_max - span)) <= 1.01*dT
slope_el = (sig[n + 1] - sig[n])/dT
slope_pl = (sig[2*n] - sig[2*n - 1])/dT
assert np.isclose(slope_el, -M*dalpha, rtol=1e-8)
assert np.isclose(slope_pl, -M*H/(M + H)*dalpha, rtol=1e-7)
small = run([T_ref, T_min, T_min + 0.95*span, T_min], n)
assert np.ptp(small[2][n:]) < 1e-15       # below the threshold: elastic
large = run([T_ref, T_min, T_min + 1.05*span, T_min], n)
assert np.ptp(large[2][n:]) > 1e-5        # above it: plastic

# Energy: loop area and plastic work, both from the path.
Tl, sl, pl1 = T[loop1], sig[loop1], pl[loop1]
area = -np.sum(0.5*(sl[1:] + sl[:-1])*np.diff(Tl))
plastic_work = 2*np.sum(0.5*(sl[1:] + sl[:-1])*np.diff(pl1))
dissipation = 2*dalpha*area
assert np.isclose(dissipation, 4*sy*range_p, rtol=1e-4)
assert np.isclose(plastic_work, 4*sy*range_p, rtol=1e-2)  # kink step error

# Contrast: linear isotropic hardening with the same moduli does not close.
p_iso, radius, iso_sig, iso_dp = 0.0, sy, [], []
for Ti in [T_min, T_max]*4:
    trial = M*(dalpha*(T_ref - Ti) - p_iso)
    dp = np.sign(trial)*max(abs(trial) - radius, 0)/(M + H)
    p_iso, radius = p_iso + dp, radius + H*abs(dp)
    iso_sig.append(trial - M*dp)
    iso_dp.append(abs(dp))
iso_gap = iso_sig[2] - iso_sig[0]
iso_ratio = iso_dp[2]/iso_dp[1]
assert iso_gap > 1e6
assert np.isclose(iso_ratio, (M - H)/(M + H), rtol=1e-9)
assert np.isclose(iso_dp[3]/iso_dp[2], iso_ratio, rtol=1e-9)

# Neglected effects, sized for this film with rough inputs.
M_soft, M_stiff = 115e9, 260e9


def plastic_range(**change):
    r = run(turns, n, **change)
    return r[2][3*n] - r[2][4*n]


r_soft, r_stiff = plastic_range(M=M_soft), plastic_range(M=M_stiff)
r_alpha = plastic_range(dalpha=1.05*dalpha)
warm = run(turns, n, sy_of_T=sy_soft)
warm_gap = np.max(np.abs(warm[1][loop1] - warm[1][loop2]))
assert warm_gap < 1.0
shift_ref = run(turns, n, T_ref=T_ref + 50)[1][3*n] - sig[3*n]
h_film, h_si, M_si = 1e-6, 750e-6, 180e9
compliance = 4*M*h_film/(M_si*h_si)
grain, omega, gb_D0, Q_gb, coble = 1e-6, 1.2e-29, 5e-15, 1.08, 50.0


def relax_time(Ti):
    gb_D = gb_D0*np.exp(-Q_gb*q_e/(k_B*Ti))
    return 2*k_B*Ti*grain**3/(coble*M*omega*gb_D)


dwell = 900.0
p = b = creep = 0.0
visits, creep_steps = [], []
for cycle in range(3):
    s, p, b = return_map(dalpha*(T_ref - T_min) - creep, p, b)
    visits.append(s)
    s, p, b = return_map(dalpha*(T_ref - T_max) - creep, p, b)
    step = s/M*(1 - np.exp(-dwell/relax_time(T_max)))
    creep_steps.append(step)
    creep += step
drift = visits[1] - visits[0]
assert np.isclose(drift, -M*H/(M + H)*creep_steps[0], rtol=1e-5)
assert drift > 1.0   # creep really opens the loop


def show(label, value, unit, fmt=".2f"):
    print(f"{label}: {value:{fmt}} {unit}")


show("Young modulus E", E/1e9, "GPa", ".0f")
show("Poisson ratio", nu, "(no unit)", ".4f")
show("biaxial modulus M", M/1e9, "GPa", ".1f")
show("uniaxial plastic modulus C", C/1e9, "GPa", ".1f")
show("biaxial plastic modulus H", H/1e9, "GPa", ".1f")
show("yield stress", sy/MPa, "MPa", ".0f")
print(f"expansion film, Si, mismatch: {alpha_film*1e6:.1f}, "
      f"{alpha_si*1e6:.1f}, {dalpha*1e6:.1f} ppm/K")
print(f"T_ref, T_min, T_max: {T_ref:.0f}, {T_min:.0f}, {T_max:.0f} K")
p = b = 0.0
for name, Ti in (("first cooling", T_min), ("heating", T_max),
                 ("second cooling", T_min)):
    strain = dalpha*(T_ref - Ti)
    trial, old_p, old_b = M*(strain - p), p, b
    s, p, b = return_map(strain, p, b)
    print(f"{name} to {Ti:.0f} K: strain {strain*100:.4f} %, "
          f"trial stress {trial/MPa:.2f} MPa")
    print(f"  trial minus backstress {(trial-old_b)/MPa:.2f} MPa, "
          f"excess {(abs(trial-old_b)-sy)/MPa:.2f} MPa")
    print(f"  plastic step {(p-old_p)*100:.4f} %, "
          f"plastic strain {p*100:.4f} %")
    print(f"  stress {s/MPa:.2f} MPa, backstress {b/MPa:.2f} MPa")
show("largest gap, cycle 1 to cycle 2", gap, "Pa", ".1e")
show("largest difference from 3D return", diff_3d, "Pa", ".1e")
show("thermal stress swing if elastic", swing/MPa, "MPa")
show("elastic temperature span", span, "K")
for name, Ti, i in (("heating", T_min + span, n),
                    ("cooling", T_max - span, 2*n)):
    s = return_map(dalpha*(T_ref - Ti), pl[i], back[i])[0]
    print(f"yield on {name}: {Ti:.2f} K at {s/MPa:.2f} MPa")
show("elastic slope", slope_el/MPa, "MPa/K", ".3f")
show("plastic slope", slope_pl/MPa, "MPa/K", ".3f")
show("plastic strain range", range_p*100, "%", ".4f")
show("loop area", area/MPa, "MPa K", ".0f")
show("dissipation per cycle", dissipation/1e6, "MJ/m3", ".3f")
print(f"isotropic, T_min visits 1, 2: {iso_sig[0]/MPa:.2f}, "
      f"{iso_sig[2]/MPa:.2f} MPa; gap {iso_gap/MPa:.2f} MPa")
show("isotropic ratio of plastic steps", iso_ratio, "(no unit)", ".3f")
print(f"grain moduli soft, stiff: {M_soft/1e9:.0f}, {M_stiff/1e9:.0f} GPa")
print(f"  plastic ranges: {r_soft*100:.4f}, {r_stiff*100:.4f} %")
show("plastic range, mismatch up 5 %", r_alpha*100, "%", ".4f")
print(f"softening yield at T_min, T_max: {sy_soft(T_min)/MPa:.1f}, "
      f"{sy_soft(T_max)/MPa:.1f} MPa")
print(f"  end stresses {warm[1][3*n]/MPa:.2f}, {warm[1][4*n]/MPa:.2f} MPa; "
      f"gap {warm_gap:.1e} Pa")
show("T_min stress change, T_ref up 50 K", shift_ref/MPa, "MPa")
print(f"film, wafer thickness: {h_film*1e6:.0f}, {h_si*1e6:.0f} um; "
      f"Si biaxial modulus {M_si/1e9:.0f} GPa")
show("substrate compliance correction", compliance*100, "%")
print(f"creep inputs: grain {grain*1e6:.0f} um, atomic volume {omega:.1e} m3, "
      f"Coble factor {coble:.0f}")
print(f"  boundary width times D0 {gb_D0:.0e} m3/s, barrier {Q_gb:.2f} eV")
print(f"relaxation time at T_max, T_ref: {relax_time(T_max):.1e}, "
      f"{relax_time(T_ref):.1e} s")
print(f"dwell {dwell:.0f} s at T_max: stress relaxed "
      f"{(1-np.exp(-dwell/relax_time(T_max)))*100:.2f} %")
show("creep drift of T_min stress per cycle", drift/MPa, "MPa", ".3f")
print("all assertions hold")
```

Printed output:

```
Young modulus E: 120 GPa
Poisson ratio: 0.3333 (no unit)
biaxial modulus M: 180.0 GPa
uniaxial plastic modulus C: 10.0 GPa
biaxial plastic modulus H: 20.0 GPa
yield stress: 150 MPa
expansion film, Si, mismatch: 17.0, 3.0, 14.0 ppm/K
T_ref, T_min, T_max: 500, 220, 420 K
first cooling to 220 K: strain 0.3920 %, trial stress 705.60 MPa
  trial minus backstress 705.60 MPa, excess 555.60 MPa
  plastic step 0.2778 %, plastic strain 0.2778 %
  stress 205.56 MPa, backstress 55.56 MPa
heating to 420 K: strain 0.1120 %, trial stress -298.44 MPa
  trial minus backstress -354.00 MPa, excess 204.00 MPa
  plastic step -0.1020 %, plastic strain 0.1758 %
  stress -114.84 MPa, backstress 35.16 MPa
second cooling to 220 K: strain 0.3920 %, trial stress 389.16 MPa
  trial minus backstress 354.00 MPa, excess 204.00 MPa
  plastic step 0.1020 %, plastic strain 0.2778 %
  stress 205.56 MPa, backstress 55.56 MPa
largest gap, cycle 1 to cycle 2: 4.5e-08 Pa
largest difference from 3D return: 1.2e-07 Pa
thermal stress swing if elastic: 504.00 MPa
elastic temperature span: 119.05 K
yield on heating: 339.05 K at -94.44 MPa
yield on cooling: 300.95 K at 185.16 MPa
elastic slope: -2.520 MPa/K
plastic slope: -0.252 MPa/K
plastic strain range: 0.1020 %
loop area: 21857 MPa K
dissipation per cycle: 0.612 MJ/m3
isotropic, T_min visits 1, 2: 205.56, 222.28 MPa; gap 16.72 MPa
isotropic ratio of plastic steps: 0.800 (no unit)
grain moduli soft, stiff: 115, 260 GPa
  plastic ranges: 0.0163, 0.1529 %
plastic range, mismatch up 5 %: 0.1146 %
softening yield at T_min, T_max: 156.0, 141.0 MPa
  end stresses 210.96, -106.74 MPa; gap 8.9e-08 Pa
T_min stress change, T_ref up 50 K: 12.60 MPa
film, wafer thickness: 1, 750 um; Si biaxial modulus 180 GPa
substrate compliance correction: 0.53 %
creep inputs: grain 1 um, atomic volume 1.2e-29 m3, Coble factor 50
  boundary width times D0 5e-15 m3/s, barrier 1.08 eV
relaxation time at T_max, T_ref: 2.0e+05, 2.0e+03 s
dwell 900 s at T_max: stress relaxed 0.46 %
creep drift of T_min stress per cycle: 0.053 MPa
all assertions hold
```
